# Why 3s3d 1D lies below 3s3d 3D in magnesium: test program

```python
"""Why Mg 3s3d 1D lies below 3s3d 3D: coupling to 3p^2 1D.
Claim: relative to 3D the singlet matrix is [[Delta,V],[V,P]], with
Delta=2*G2(3s,3d)/5, V=2*R1(3s3d,3p3p)/sqrt(15), P=E(3p^2 1D)-E(3D).
For P > Delta > 0, the mainly 3s3d singlet lies below the triplet
exactly when V^2 > Delta*P.
Two valence electrons move in the frozen Hartree-Fock field of Mg2+.
Gaussian integrals supply the matrix; radial quadrature tests the formulas.
Internal energies are hartree; printed energies are cm^-1 or eV.
"""
from itertools import combinations
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import eigh, null_space
from scipy.optimize import brentq
from pyscf import gto, scf

CM = physical_constants["hartree-inverse meter relationship"][0] / 100
EV = physical_constants["Hartree energy in eV"][0]

# Even-tempered primitive basis, ordered by angular momentum.
exponents = [0.01 * 2.6**np.arange(16),
             0.01 * 2.6**np.arange(11),
             0.004 * 2.5**np.arange(8)]
basis = [[l, [float(a), 1.0]] for l in range(3) for a in exponents[l]]
mol = gto.M(atom="Mg 0 0 0", basis={"Mg": basis}, charge=2,
            spin=0, verbose=0)
ns, npr, nd = map(len, exponents)
s_index = np.arange(ns)
p_index = [ns + 3 * np.arange(npr) + m for m in range(3)]
d_index = ns + 3 * npr + 5 * np.arange(nd)
overlap = mol.intor("int1e_ovlp")
bare = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
repulsion = mol.intor("int2e", aosym="s8")


def block_eigen(matrix, index):
    select = np.ix_(index, index)
    return eigh(matrix[select], overlap[select])


# Spherical closed-shell core 1s2 2s2 2p6.
density = np.zeros_like(bare)
fock = bare.copy()
core_converged = False
for iteration in range(100):
    cs = block_eigen(fock, s_index)[1][:, :2]
    cp = block_eigen(fock, p_index[0])[1][:, :1]
    new = np.zeros_like(density)
    new[np.ix_(s_index, s_index)] = 2 * cs @ cs.T
    for index in p_index:
        new[np.ix_(index, index)] = 2 * cp @ cp.T
    change = np.max(np.abs(new - density))
    density = new if iteration == 0 else 0.3 * density + 0.7 * new
    coulomb, exchange = scf.hf.dot_eri_dm(repulsion, density, hermi=1)
    fock = bare + coulomb - 0.5 * exchange
    if change < 1e-9:
        core_converged = True
        break
assert core_converged
del repulsion

# Remove occupied core orbitals from the valence space.
es, cs = block_eigen(fock, s_index)
ep, cp = block_eigen(fock, p_index[0])
ed, cd = block_eigen(fock, d_index)
es, cs = es[2:], cs[:, 2:]
ep, cp = ep[1:], cp[:, 1:]
n_s, n_p, n_d = len(es), len(ep), len(ed)
limit = es[0]

shells = {"s": (0, ns), "p": (ns, ns + npr),
          "d": (ns + npr, ns + npr + nd)}


def integrals(kinds):
    bounds = tuple(v for kind in kinds for v in shells[kind])
    return mol.intor("int2e", shls_slice=bounds)


def transform(block, a, b, c, d):
    return np.einsum("pqrs,pi,qj,rk,sl->ijkl", block, a, b, c, d,
                     optimize=True)


ssdd = transform(integrals("ssdd")[:, :, ::5, ::5], cs, cs, cd, cd)
sdsd = transform(integrals("sdsd")[:, ::5, :, ::5], cs, cd, cs, cd)
spdp = transform(integrals("spdp")[:, ::3, ::5, 1::3], cs, cp, cd, cp)
pppp = integrals("pppp")
xxyy = transform(pppp[::3, ::3, 1::3, 1::3], cp, cp, cp, cp)
xyxy = transform(pppp[::3, 1::3, ::3, 1::3], cp, cp, cp, cp)
del pppp
# Interaction of D-coupled, not yet exchange-symmetrized p products.
pp_repulsion = (xxyy.transpose(0, 2, 1, 3)
                + xyxy.transpose(0, 3, 1, 2))


def hamiltonian(sign):
    """Return sd, coupling and pp blocks; sign +1 singlet, -1 triplet."""
    sd = (ssdd.transpose(0, 2, 1, 3)
          + sign * sdsd.transpose(0, 3, 2, 1)).reshape(n_s*n_d, n_s*n_d)
    sd = sd + np.diag((es[:, None] + ed[None, :]).ravel())
    pairs = [(i, j) for i in range(n_p) for j in range(i, n_p)
             if sign == 1 or i != j]
    projector = np.zeros((n_p*n_p, len(pairs)))
    for column, (i, j) in enumerate(pairs):
        norm = 0.5 if i == j else np.sqrt(0.5)
        projector[i*n_p + j, column] += norm
        projector[j*n_p + i, column] += sign * norm
    pp = pp_repulsion.reshape(n_p*n_p, n_p*n_p)
    pp = pp + np.diag((ep[:, None] + ep[None, :]).ravel())
    pp = projector.T @ pp @ projector
    mix = spdp.transpose(0, 2, 1, 3).reshape(n_s*n_d, n_p*n_p)
    return sd, 2 * mix @ projector, pp, projector


sd1, mix1, pp1, projector1 = hamiltonian(1)
sd3, mix3, pp3, projector3 = hamiltonian(-1)

# Triplet-optimized 3d with fixed ionic 3s.
energy3, vectors = eigh(sd3[:n_d, :n_d])
E3, c3d = energy3[0], vectors[:, 0]
sd_state = np.zeros(n_s*n_d)
sd_state[:n_d] = c3d

# Self-consistent radial orbital for 3p^2 1D.
c3p = np.eye(n_p)[0]
p_density = np.outer(c3p, c3p)
for iteration in range(120):
    field = np.einsum("ijkl,jl->ik", pp_repulsion, p_density)
    c3p = eigh(np.diag(ep) + field)[1][:, 0]
    updated = np.outer(c3p, c3p)
    p_change = np.max(np.abs(updated - p_density))
    p_density = 0.5 * (p_density + updated)
assert p_change < 1e-8
pp_state = projector1.T @ np.kron(c3p, c3p)
assert abs(pp_state @ pp_state - 1) < 1e-10

Delta = sd_state @ sd1 @ sd_state - E3
V = sd_state @ mix1 @ pp_state
Epp = pp_state @ pp1 @ pp_state
P = Epp - E3

# Independent radial road to Slater integrals.
r = np.geomspace(1e-4, 150, 8000)


def radial(l, coefficients):
    value = np.zeros_like(r)
    for a, coefficient in zip(exponents[l], coefficients):
        first = shells["spd"[l]][0]
        # Match each coefficient to the exponent stored by the molecule.
        position = np.argmin([abs(mol.bas_exp(first+i)[0] - a)
                              for i in range(len(exponents[l]))])
        value += (coefficients[position] * gto.gto_norm(l, a)
                  * r**(l+1) * np.exp(-a*r*r))
    return value


u3s = radial(0, cs[:, 0])
u3p = radial(1, cp @ c3p)
u3d = radial(2, cd @ c3d)


def slater(k, first, second):
    x = np.log(r)
    inner = cumulative_trapezoid(second * r**(k+1), x, initial=0)
    tail = cumulative_trapezoid(second * r**(-k), x, initial=0)
    potential = inner / r**(k+1) + r**k * (tail[-1] - tail)
    return trapezoid(first * potential * r, x)


F0sd = slater(0, u3s*u3s, u3d*u3d)
G2 = slater(2, u3s*u3d, u3s*u3d)
F0pp = slater(0, u3p*u3p, u3p*u3p)
F2pp = slater(2, u3p*u3p, u3p*u3p)
R1 = slater(1, u3s*u3p, u3d*u3p)
Ip = np.sum(ep * c3p**2)
Id = np.sum(ed * c3d**2)
for orbital in (u3s, u3p, u3d):
    assert abs(trapezoid(orbital**2, r) - 1) < 1e-5
# Tolerance covers cumulative quadrature error on the logarithmic grid.
assert abs(Delta - 2*G2/5) < 3e-6
assert abs(V - 2*R1/np.sqrt(15)) < 3e-6
assert abs(E3 - (limit + Id + F0sd - G2/5)) < 3e-6
assert abs(Epp - (2*Ip + F0pp + F2pp/25)) < 3e-6

# Pauli counting for p^2: no parallel-spin state with M_L=2.
spin_orbitals = [(m, spin) for m in (-1, 0, 1) for spin in (-1, 1)]
determinants = list(combinations(spin_orbitals, 2))
max_parallel = max(a[0]+b[0] for a, b in determinants if a[1]+b[1] == 2)
max_opposite = max(a[0]+b[0] for a, b in determinants if a[1]+b[1] == 0)
assert len(determinants) == 15
assert max_parallel == 1 and max_opposite == 2

# Diagonalization versus closed formulas and the reversal criterion.
two_state = np.array([[Delta, V], [V, P]])
roots, states = eigh(two_state)
formula_root = (Delta+P)/2 - np.hypot((P-Delta)/2, V)
theta = 0.5*np.arctan2(2*abs(V), P-Delta)
weight = states[1, 0]**2
assert Delta > 0 and P > 0 and roots[0] < 0 < roots[1]
assert abs(roots[0] - formula_root) < 1e-10
assert abs(weight - np.sin(theta)**2) < 1e-10
critical = brentq(lambda v: np.linalg.eigvalsh([[Delta, v], [v, P]])[0],
                  0, 2*abs(V))
assert abs(critical - np.sqrt(Delta*P)) < 1e-9
assert abs(V) > critical

# Larger configuration spaces test what causes the reversal.
sd_singlet = eigh(sd1, eigvals_only=True)[0]
sd_triplet = eigh(sd3, eigvals_only=True)[0]
column = (mix1 @ pp_state)[:, None]
one_added = np.block([[sd1, column], [column.T, np.array([[Epp]])]])
added_singlet = eigh(one_added, eigvals_only=True)[0]
full1 = np.block([[sd1, mix1], [mix1.T, pp1]])
full3 = np.block([[sd3, mix3], [mix3.T, pp3]])
levels1, vectors1 = eigh(full1)
levels3, vectors3 = eigh(full3)
embedded = np.r_[np.zeros(n_s*n_d), pp_state]
remaining = null_space(embedded[None, :])
deleted_singlet = eigh(remaining.T @ full1 @ remaining,
                       eigvals_only=True)[0]
pp_weight1 = np.sum(vectors1[n_s*n_d:, 0]**2)
pp_weight3 = np.sum(vectors3[n_s*n_d:, 0]**2)
lowest_pp1 = eigh(pp1, eigvals_only=True)[0]
lowest_pp3 = eigh(pp3, eigvals_only=True)[0]
assert sd_singlet > sd_triplet
assert added_singlet < sd_triplet
assert levels1[0] < levels3[0]
assert lowest_pp3 > lowest_pp1


def show(label, value):
    print(f"{label}: {value*CM:.1f} cm^-1")


print(f"Basis shells s, p, d: {ns}, {npr}, {nd}")
for name, orbital in (("3s", u3s), ("3p", u3p), ("3d", u3d)):
    print(f"Mean radius {name}: {trapezoid(r*orbital**2, r):.3f} bohr")
print(f"p^2 determinants: {len(determinants)}")
print(f"p^2 largest M_L, parallel spins: {max_parallel}")
print(f"p^2 largest M_L, opposite spins: {max_opposite}")
show("Mg+ 3s orbital energy", limit)
show("F0(3s,3d)", F0sd)
show("G2(3s,3d)", G2)
show("F0(3p,3p)", F0pp)
show("F2(3p,3p)", F2pp)
show("R1(3s3d,3p3p)", R1)
show("3s3d 3D relative to Mg+ 3s limit", E3-limit)
show("3p^2 1D relative to Mg+ 3s limit", Epp-limit)
show("Delta, unmixed 1D minus 3D", Delta)
show("P, unmixed 3p^2 1D minus 3D", P)
show("V, coupling magnitude", abs(V))
show("Critical coupling from root search", critical)
print(f"V^2/(Delta P): {V*V/(Delta*P):.3f}")
show("Two-state lower 1D minus 3D", roots[0])
print(f"Two-state lower 1D minus 3D: {roots[0]*EV:.4f} eV")
show("Two-state upper 1D minus 3D", roots[1])
show("Downward shift of lower 1D by mixing", Delta-roots[0])
print(f"Mixing angle: {np.degrees(theta):.2f} degrees")
print(f"3p^2 weight in two-state lower 1D: {100*weight:.2f} percent")
show("All sd, 1D minus 3D", sd_singlet-sd_triplet)
show("All sd plus only 3p^2, 1D minus 3D", added_singlet-sd_triplet)
show("All sd and pp, 1D minus 3D", levels1[0]-levels3[0])
print(f"All sd and pp splitting: {(levels1[0]-levels3[0])*EV:.4f} eV")
show("All sd and pp, 3p^2 deleted, 1D minus 3D",
     deleted_singlet-levels3[0])
show("Lowering of 1D by all pp", sd_singlet-levels1[0])
show("Lowering of 3D by all pp", sd_triplet-levels3[0])
show("Large calculation 1D relative to Mg+ limit", levels1[0]-limit)
show("Large calculation 3D relative to Mg+ limit", levels3[0]-limit)
show("Lowest pure pp 1D relative to Mg+ limit", lowest_pp1-limit)
show("Lowest pure pp 3D relative to Mg+ limit", lowest_pp3-limit)
print(f"Total pp weight in lowest 1D: {100*pp_weight1:.2f} percent")
print(f"Total pp weight in lowest 3D: {100*pp_weight3:.2f} percent")
for number in range(5):
    character = (embedded @ vectors1[:, number])**2
    print(f"1D root {number+1}: {(levels1[number]-limit)*CM:.1f} cm^-1 "
          f"from limit, 3p^2 weight {100*character:.2f} percent")
print("every check passed")
```

Output:

```
Basis shells s, p, d: 16, 11, 8
Mean radius 3s: 2.847 bohr
Mean radius 3p: 4.247 bohr
Mean radius 3d: 9.600 bohr
p^2 determinants: 15
p^2 largest M_L, parallel spins: 1
p^2 largest M_L, opposite spins: 2
Mg+ 3s orbital energy: -118637.8 cm^-1
F0(3s,3d): 27065.2 cm^-1
G2(3s,3d): 2762.6 cm^-1
F0(3p,3p): 46938.7 cm^-1
F2(3p,3p): 23614.4 cm^-1
R1(3s3d,3p3p): 13610.7 cm^-1
3s3d 3D relative to Mg+ 3s limit: -12827.8 cm^-1
3p^2 1D relative to Mg+ 3s limit: 3025.1 cm^-1
Delta, unmixed 1D minus 3D: 1105.1 cm^-1
P, unmixed 3p^2 1D minus 3D: 15852.9 cm^-1
V, coupling magnitude: 7028.5 cm^-1
Critical coupling from root search: 4185.5 cm^-1
V^2/(Delta P): 2.820
Two-state lower 1D minus 3D: -1708.0 cm^-1
Two-state lower 1D minus 3D: -0.2118 eV
Two-state upper 1D minus 3D: 18666.0 cm^-1
Downward shift of lower 1D by mixing: 2813.1 cm^-1
Mixing angle: 21.81 degrees
3p^2 weight in two-state lower 1D: 13.81 percent
All sd, 1D minus 3D: 868.7 cm^-1
All sd plus only 3p^2, 1D minus 3D: -2175.2 cm^-1
All sd and pp, 1D minus 3D: -2020.6 cm^-1
All sd and pp splitting: -0.2505 eV
All sd and pp, 3p^2 deleted, 1D minus 3D: 1143.4 cm^-1
Lowering of 1D by all pp: 3175.1 cm^-1
Lowering of 3D by all pp: 285.8 cm^-1
Large calculation 1D relative to Mg+ limit: -15236.5 cm^-1
Large calculation 3D relative to Mg+ limit: -13215.9 cm^-1
Lowest pure pp 1D relative to Mg+ limit: 2295.2 cm^-1
Lowest pure pp 3D relative to Mg+ limit: 20159.7 cm^-1
Total pp weight in lowest 1D: 23.74 percent
Total pp weight in lowest 3D: 0.76 percent
1D root 1: -15236.5 cm^-1 from limit, 3p^2 weight 23.53 percent
1D root 2: -8589.3 cm^-1 from limit, 3p^2 weight 11.66 percent
1D root 3: -4667.8 cm^-1 from limit, 3p^2 weight 12.22 percent
1D root 4: 4440.6 cm^-1 from limit, 3p^2 weight 30.55 percent
1D root 5: 18570.5 cm^-1 from limit, 3p^2 weight 10.45 percent
every check passed
```
